# Base-emitter voltage peak of a self-heated bipolar transistor with emitter resistance

**Q.** At a fixed temperature, more base-emitter voltage gives more collector current, and the relation has no turning point. Why should a transistor have a largest base-emitter voltage at all?

**A.** Because its temperature is not fixed when it carries current. Raising the current at constant collector-emitter voltage raises the dissipated power, and a hotter junction needs less voltage for the same current. The voltage therefore has a rising contribution from the junction law and a falling one from heating. For a constant thermal resistance and a constant temperature coefficient, whether the second ever wins depends on the emitter resistance.

**Q.** Then write down the junction law, and say what is being held fixed.

**A.** Let $I$ be the collector current and $V_j$ the voltage across the junction itself. The transistor is in forward active operation. At the ambient temperature $T_0$,

$$V_j=V_T\ln\frac{I}{I_S},\qquad V_T=\frac{kT_0}{q},$$

where $I_S$ is the saturation current at $T_0$. Let $u=T-T_0$ be the temperature rise. Linear thermal feedback means that at fixed current the junction voltage falls by $\varphi$ volts per kelvin, with $\varphi>0$ constant:

$$V_j=V_T\ln\frac{I}{I_S}-\varphi u .$$

Here $V_T$ keeps its ambient value. That is an approximation, since the true thermal voltage rises with temperature, and its cost has to be worked out separately.

The terminal voltage also contains the drop across the emitter resistance $R_E$. If the base current is neglected, the emitter carries $I$ as well, so

$$V_{BE}=V_T\ln\frac{I}{I_S}+R_EI-\varphi u. \tag{1}$$

**Q.** You have two unknowns on the right, $I$ and $u$. What ties them together?

**A.** The heat balance. The terminal voltage $V_{CE}$ is held constant, and $R_E$ is taken to lie inside the heated region. All the power $IV_{CE}$ is then released there. With a constant thermal resistance $R_{th}$, the steady temperature rise is

$$u=R_{th}V_{CE}I=\theta I,\qquad \theta=R_{th}V_{CE}.$$

The quantity $\theta$ is a temperature rise per ampere. Putting $u=\theta I$ into (1) gives

$$V_{BE}(I)=V_T\ln\frac{I}{I_S}+(R_E-\varphi\theta)I. \tag{2}$$

The product $\varphi\theta$ has the unit (V/K)(K/A) = Ω. Heating acts in the steady state as a negative resistance $-\varphi\theta$ in series with the emitter, and $R_E$ opposes it ohm for ohm.

**Q.** So where is the peak, and how do you know that it is a maximum?

**A.** Differentiate (2) with respect to $I$. The derivative of the logarithm is $1/I$, and the second term is linear:

$$\frac{dV_{BE}}{dI}=\frac{V_T}{I}+R_E-\varphi\theta .$$

At a stationary point this vanishes, so $V_T/I=\varphi\theta-R_E$. The left side is positive, hence a solution exists only if $\varphi\theta>R_E$. In that case

$$\boxed{I^*=\frac{V_T}{\varphi R_{th}V_{CE}-R_E}}\qquad(\varphi R_{th}V_{CE}>R_E). \tag{3}$$

The second derivative is $-V_T/I^2$, which is negative at every positive current. The curve is concave, so its one stationary point is its global maximum.

For the height of the peak, (3) gives $(R_E-\varphi\theta)I^*=-V_T$. Inserting this into (2),

$$V_{peak}=V_T\left[\ln\frac{I^*}{I_S}-1\right]. \tag{4}$$

At the peak, heating minus the resistive drop has taken exactly one thermal voltage off the isothermal junction voltage.

**Q.** What happens if the resistance is larger than $\varphi\theta$?

**A.** Then $R_E-\varphi\theta\ge 0$, the slope is at least $V_T/I$, and $V_{BE}$ rises at every current. Within this model there is no peak. As $R_E$ approaches $\varphi\theta$ from below, $I^*$ grows without bound, so the peak leaves through the high-current end.

The condition can also be read as one on voltage. For given $R_E$ and $R_{th}$, a peak requires $V_{CE}>R_E/(\varphi R_{th})$, provided the transistor is still in forward active operation there. Above that threshold, (3) shows that a higher $V_{CE}$ moves the peak to lower current.

**Q.** Is there a simple statement about how hot the device is at the peak?

**A.** Multiply (3) by $\theta$ and divide numerator and denominator by $\theta$:

$$u^*=\theta I^*=\frac{\theta V_T}{\varphi\theta-R_E}=\frac{V_T}{\varphi-R_E/\theta}. \tag{5}$$

Without emitter resistance this is $V_T/\varphi$, which contains neither $R_{th}$ nor $V_{CE}$. For constant $\varphi$, a better heat path then raises the current at the peak but leaves the temperature there unchanged. With resistance, the device reaches a higher temperature before its voltage turns over.

**Q.** Give me numbers for something that could be built.

**A.** Take one emitter finger of a GaAs-based heterojunction power transistor, with rough typical values: $V_{CE}=5$ V, $R_{th}=1000$ K/W, $\varphi=1$ mV/K, $R_E=1$ Ω and $T_0=300$ K. The thermal voltage is 25.852 mV. Then $\theta=5$ K/mA and $\varphi\theta=5$ Ω, so

$$I^*=\frac{25.852\ \text{mV}}{(5-1)\ \Omega}=6.46\ \text{mA},\qquad u^*=5\times6.46=32.3\ \text{K}.$$

The junction voltage at 6 mA and ambient temperature is taken as 1.2976 V, which fixes $I_S$. This is the value $V_G+\eta V_T-\varphi T_0$ implied by the rough junction parameters $V_G=1.52$ V and $\eta=3$ introduced below; other choices move it by tens of millivolts and shift all voltages alike without changing $I^*$ in (3). Going from 6 to 6.463 mA adds $25.852\ln(6.463/6)=1.9$ mV, and (4) then subtracts 25.9 mV. The peak is at $1.2976+0.0019-0.0259=1.2736$ V.

**Q.** You found that by setting a derivative to zero. Is there a way to see the same peak without differentiating $V_{BE}(I)$?

**A.** Yes. Fix $V_{BE}$, solve (1) for the current at each temperature rise, and ask whether any $u$ satisfies $u=\theta I$. The peak is the highest voltage at which one does. This search was made for $R_E=0$, 1, 2, 3.707 and 4 Ω, with the other parameters held fixed. It gave the current (3) to within one part in $10^4$ each time, and the voltage (4) to within $10^{-8}$ V. This confirms the algebra of the model; it does not show that the model describes a device.

**Q.** How sharp is the peak? A flat maximum would be hard to locate on a bench.

**A.** Write $x=I/I^*$. Since $R_E-\varphi\theta=-V_T/I^*$, equation (2) becomes $V_{BE}=V_T\ln(I/I_S)-V_Tx$. Subtract (4):

$$V_{BE}-V_{peak}=V_T(\ln x-x+1). \tag{6}$$

In these scaled variables the shape is the same for every $R_E$ below $\varphi\theta$. Near the peak, put $x=1+\epsilon$ and use $\ln(1+\epsilon)\approx\epsilon-\epsilon^2/2$. The linear terms cancel, leaving

$$V_{BE}-V_{peak}\approx-\frac{V_T}{2}\epsilon^2 .$$

A current 10% away from $I^*$ lowers the voltage by about $25.852\times0.01/2=0.13$ mV. The peak voltage is therefore much easier to read off than the peak current.

**Q.** If I hold $V_{BE}$ a little below the peak, which current do I get?

**A.** There are two candidates. When $\varphi\theta>R_E$, (2) tends to $-\infty$ both as $I\to0$, through the logarithm, and as $I\to\infty$, through the linear term. It rises up to $I^*$ and falls beyond it. Every voltage below $V_{peak}$ is thus met twice, and every voltage above it is never met.

In the example at 1.25 V the two steady states are at 1.137 mA, with a rise of 5.7 K, and at 19.51 mA, with a rise of 97.6 K. Equation (6) can be checked on both. For the cold state $x=1.137/6.463=0.176$, and for the hot state $x=19.51/6.463=3.019$. Both make $\ln x-x+1=-0.914$, that is, 23.6 mV below the peak of 1.2736 V.

**Q.** A steady state is of no use if the device will not stay in it. Which one survives?

**A.** That needs the time dependence. Let the heated region have a single thermal time constant $\tau$, and let the current follow voltage and temperature at once. Then

$$\tau\frac{du}{dt}=\theta I(V_{BE},u)-u. \tag{7}$$

To find how $I$ responds to temperature at fixed $V_{BE}$, differentiate (1) with respect to $u$. The left side is constant, so

$$0=\left(\frac{V_T}{I}+R_E\right)\frac{\partial I}{\partial u}-\varphi
\quad\Rightarrow\quad
\frac{\partial I}{\partial u}=\frac{\varphi I}{V_T+R_EI}.$$

Now let $u=u_s+\delta$, where $u_s$ is a steady value and $\delta$ is small. In (7) the steady parts cancel, and to first order

$$\tau\frac{d\delta}{dt}=(S-1)\delta,\qquad S=\theta\frac{\partial I}{\partial u}=\frac{\varphi\theta I}{V_T+R_EI}. \tag{8}$$

$S$ is the thermal loop gain: one kelvin of extra temperature produces enough extra current to sustain $S$ kelvin. The deviation grows if $S>1$, which means $\varphi\theta I>V_T+R_EI$, or $I>I^*$. Under voltage drive, the voltage peak is therefore the stability limit of this model. The cold state is stable and the hot one is not.

**Q.** How fast does this happen in the example?

**A.** Take $\tau=1$ µs as a round value. With currents in mA, resistances in Ω and voltages in mV, the two gains are

$$S_{cold}=\frac{5\times1.137}{25.852+1.137}=0.211,\qquad
S_{hot}=\frac{5\times19.51}{25.852+19.51}=2.150 .$$

The rates $(S-1)/\tau$ are $-0.789$ and $+1.150$ per µs. As a test, the full nonlinear equation (7) was integrated for 1 µs from a deviation of 0.001 K. It gave $-0.789$ and $+1.151$ per µs.

With this single $\tau$, a deviation on the hot branch grows by a factor $e$ in about $1/1.15=0.87$ µs. The figure gives only the order of magnitude. Heat diffusing from a 2 µm × 30 µm finger into GaAs has a spread of time scales, about 0.6 µs to 63% and 14 µs to 90% of the final rise, and at the same loop gain the growth time is then nearer 0.2 µs. If it starts upward, the temperature runs away. If it starts downward, the device cools to the cold state.

**Q.** And if I set the voltage above the peak?

**A.** Then $\theta I-u$ has no zero. It is positive at $u=0$, because some current flows at ambient temperature, and it is continuous, so it stays positive. By (7) the temperature keeps rising. The model sets no end to this; in a circuit, a current limit, a sagging supply or damage would.

**Q.** In that case nobody could measure the falling part of the curve.

**A.** Not with a voltage source at the base-emitter terminals, but the result depends on the drive. Suppose the collector current is imposed instead, with $V_{CE}$ still fixed. In (7) the heating term $\theta I$ is then a constant, and a deviation obeys $\tau\,d\delta/dt=-\delta$. It decays at every current. For a device with a single temperature the whole curve can be traced this way, and beyond $I^*$ its $V_{BE}$ falls as the current is raised. A real finger has more freedom, because a fixed total current can still redistribute along it. Take a 2 µm × 30 µm finger on GaAs with the same mean $R_{th}$, its 1 Ω spread along the length and no heat spreading by metal. Its peak lies near 6.0 mA, and at about 10 to 12 mA the current collapses into a hot spot, so only the first part of the falling branch follows (2).

**Q.** Now the stabilisation. How much emitter resistance do I need?

**A.** Solve (3) for $R_E$. If the peak is to lie at a chosen current $I_p$,

$$R_E=\varphi\theta-\frac{V_T}{I_p}. \tag{9}$$

For $I_p=20$ mA in the example this is $5-25.852/20=3.71$ Ω. Removing the peak altogether takes $R_E\ge\varphi\theta=5$ Ω. With 6 Ω, a count of steady states finds one at 1.25 V and one at 1.30 V, whereas with 1 Ω there are two and none.

Both rules hold for the stated $V_{CE}$ and only within the model of fixed $V_T$ and constant $R_{th}$. If the heat conductivity falls on heating as $T^{-1.2}$ along the whole heat path, as is roughly the case in GaAs, the peak does not disappear: it lies near 15 mA for 5 Ω and near 19 mA for 6 Ω. The rules also become delicate near the critical value. Differentiating (3),

$$\frac{dI^*}{dR_E}=\frac{V_T}{(\varphi\theta-R_E)^2}=\frac{I^{*2}}{V_T},
\qquad\text{so}\qquad \frac{\delta I^*}{I^*}\approx\frac{I^*\,\delta R_E}{V_T}.$$

An error of 0.1 Ω shifts a peak at 6.46 mA by 2.5%, but one at 25.9 mA by 10%.

**Q.** That sensitivity makes me distrust the fixed thermal voltage. The junction is tens of kelvin above ambient, and you still use $kT_0/q$.

**A.** The objection is sound, and the correction can be derived. Let the saturation current vary as $T^\eta\exp[-qV_G/(kT)]$, where $V_G$ is the gap voltage extrapolated to zero temperature. Let $V_r$ be the junction voltage at a reference current $I_r$ and at $T_0$. Taking the logarithm of $I=I_S(T)\exp[qV_j/(kT)]$ and subtracting the same relation at the reference point gives

$$V_j=V_G+\frac{T}{T_0}(V_r-V_G)+\frac{kT}{q}\left[\ln\frac{I}{I_r}-\eta\ln\frac{T}{T_0}\right].$$

Define the local coefficient $\varphi_{loc}=-\partial V_j/\partial T$ at fixed $I$. Along the steady curve $T=T_0+\theta I$, so the chain rule gives

$$\frac{dV_{BE}}{dI}=\frac{kT}{qI}+R_E-\theta\varphi_{loc}=0 .$$

Since $kT/(qI)=V_T/I+k\theta/q$, the peak obeys

$$\frac{V_T}{I}=\theta\left(\varphi_{loc}-\frac{k}{q}\right)-R_E. \tag{10}$$

The rising thermal voltage thus weakens the feedback by $k/q=0.0862$ mV/K.

**Q.** But $\varphi_{loc}$ is not your constant $\varphi$ either.

**A.** No. Carrying out the derivative,

$$\varphi_{loc}=\frac{V_G-V_r}{T_0}+\frac{k}{q}\left[\eta-\ln\frac{I}{I_r}+\eta\ln\frac{T}{T_0}\right].$$

At the reference point both logarithms vanish, and what remains is by definition $\varphi$. Hence

$$\varphi_{loc}=\varphi+\frac{k}{q}\left[\eta\ln\frac{T}{T_0}-\ln\frac{I}{I_r}\right].$$

Close to the reference point the bracket is small. Dropping it in (10) gives (3) with $\varphi$ replaced by $\varphi-k/q$. For 1 Ω this is $25.852/(5\times0.9138-1)=7.24$ mA. The full junction law, with $I_r=6$ mA and rough values $V_G=1.52$ V and $\eta=3$, puts the peak at 7.10 mA. At fixed $\varphi$, $V_G$ drops out of this current, and $\eta$ between 2 and 4 moves it between 7.21 and 7.00 mA. Formula (3) gave 6.46 mA.

**Q.** Does the agreement hold up with more ballast?

**A.** It gets worse. Here $R_E$ is varied and everything else is held fixed. The last column is the change from (3) to the full law, relative to (3).

| $R_E$ (Ω) | $I^*$ from (3) (mA) | $u^*$ from (5) (K) | full law $I^*$ (mA) | change |
|---|---|---|---|---|
| 0 | 5.17 | 26 | 5.48 | +6% |
| 1 | 6.46 | 32 | 7.10 | +10% |
| 2 | 8.62 | 43 | 10.2 | +18% |
| 4 | 25.9 | 129 | 56 | +118% |

Equation (10) shows the main cause. The term $k\theta/q=0.43$ Ω is the same in every row, but it is subtracted from $\varphi\theta-R_E$, which shrinks from 5 Ω to 1 Ω. At 4 Ω it alone moves the peak from 26 to $25.852/0.569=45$ mA, and the logarithms supply the rest. For a peak near the reference current, where the logarithms are small, formula (3) is thus a fair estimate while $\varphi\theta-R_E$ is large compared with $k\theta/q$. Close to the critical resistance it is a poor one. The 3.71 Ω found for a 20 mA peak lies in the doubtful range. The table corrects the junction law only and keeps $R_{th}$ constant, so it does not give the direction of the error in a real finger.

**Q.** What else does a real GaAs transistor do that your formula ignores?

**A.** Several effects can be sized at $R_E=1$ Ω, each relative to 6.46 mA.

The heat conductivity of GaAs falls on heating, here roughly as $T^{-1.2}$. If the whole heat path behaves so, each further milliwatt heats the junction more than the last, and the peak moves down by 13%, to 5.62 mA.

A current gain of 100 and a base resistance of 10 Ω add a series resistance $(R_E+R_B)/100=0.11$ Ω and a little heat. The peak moves up by 2.5%.

If the resistor sits outside the hot region, its power $R_EI^2$ no longer heats the junction. That raises the peak by 0.3%.

With these three and the full junction law together, the peak is at 6.11 mA, 5.5% below (3). The small total comes from contributions of opposite sign, and it is no measure of the formula's accuracy for other parameters. With more ballast the falling conductivity dominates. All four together put the peak near 13 mA for 3.71 Ω instead of 20 mA, near 14 mA for 4 Ω instead of 25.9 mA, and near 19 and 25 mA for 5 and 6 Ω, where (3) has no peak. There formulas (3) and (9) err on the unsafe side. The 6 Ω value means about 42 kA/cm² and a rise of about 160 K, which is at the edge of the regime estimated below, so it is only indicative.

**Q.** And is the device still a normal transistor at that current and voltage?

**A.** By rough estimates, yes. With breakdown voltages of 25 V (open emitter) and 14 V (open base), an empirical multiplication law with the exponent near 8 that these imply adds a fraction of about $3\times10^{-7}$ to the current at 5 V. An exponent of 4 would give $5\times10^{-4}$, so only the smallness of the effect is established. The emitter measures 60 µm², so the peak corresponds to 10.8 kA/cm². The base is estimated to push out into the collector near 55 kA/cm², for a collector 0.7 µm wide doped at $2\times10^{16}$ cm⁻³ and an electron velocity of $10^7$ cm/s; at $0.7\times10^7$ cm/s the estimate falls to 39 kA/cm².

The last row of the table fares differently. There the full law puts the peak at 56 mA, or about 94 kA/cm², with a temperature rise of $5\times56=280$ K. That lies outside the assumed regime, and the value is sensitive to the rough $\eta$: 41 mA for $\eta=4$ and 117 mA for $\eta=2$. The entry shows how formula (3) fails and does not predict an operating point. With all four effects above included, the peak at 4 Ω comes much earlier, near 14 mA, 24 kA/cm² and a rise of about 80 K.

Other assumptions remain unsized. Among them, the emitter resistance and the current gain were kept independent of temperature, and the finger was given a single temperature with no neighbours. A power transistor with many fingers heats unevenly, and its fingers share current as well as heat. Current drive does not protect such an array. If two identical fingers share $V_{BE}$ and a fixed total current, one can gain what the other loses, and this exchange has the loop gain (8). Without thermal coupling, equal sharing therefore fails when each finger carries $I^*$ of (3). If each finger also heats the other by a fraction $c$ of its own rise, $\theta$ is replaced by $\theta(1-c)$ in that threshold, which gives 7.4 mA for $c=0.1$ in the example. How the current divides beyond this point, or in a larger array, is not settled by formula (3).

## Table of computed values

```
Ambient 300 K, thermal voltage 25.852 mV
VCE 5.0 V, RTH 1000 K/W, PHI 1.00 mV/K, RE 1.0 ohm
Temperature rise per current THETA: 5.00 K/mA
Critical emitter resistance PHI*THETA: 5.00 ohm
Junction voltage at 6.0 mA, ambient: 1.2976 V
Saturation current IS: 9.554e-25 A
Peak current: 6.463 mA = 6.463e-03 A
Peak V_BE: 1.2736 V; rise there 32.31 K
RE (ohm) | I* (mA) | V_peak (V) | rise (K) | full-law I* (mA) | change (%)
  0.0 | 5.170 | 1.2679 | 25.85 | 5.48 | +5.9
  1.0 | 6.463 | 1.2736 | 32.31 | 7.10 | +9.9
  2.0 | 8.617 | 1.2811 | 43.09 | 10.16 | +17.9
  4.0 | 25.852 | 1.3095 | 129.26 | 56.24 | +117.5
RE for a peak at 20 mA: 3.707 ohm
Steady states at 1.25 V: 2; at 1.30 V: 0
Steady states with RE 6.0 ohm at the same voltages: [1, 1]
Thermal time constant: 1.0 us
Cold state at 1.25 V: 1.137 mA, rise 5.68 K,
  loop gain 0.211, rate from transient -0.789 per us
Hot state at 1.25 V: 19.510 mA, rise 97.55 K,
  loop gain 2.150, rate from transient +1.151 per us
k/q: 0.0862 mV/K
Peak current with PHI replaced by PHI - k/q: 7.243 mA
Rough inputs: gap 1.52 V, T power 3, gain 100, RB 10 ohm, conductivity power -1.2
Peak current when a neglected effect is included:
  full junction law: 7.100 mA (+9.9 %)
  falling heat conductivity: 5.619 mA (-13.1 %)
  base current and base resistance: 6.624 mA (+2.5 %)
  emitter resistor outside hot region: 6.484 mA (+0.3 %)
  all four together: 6.110 mA (-5.5 %)
Rough breakdown: 25 V open emitter, 14 V open base
Avalanche multiplication minus one: 2.6e-07
Emitter area: 60 um2
Current density at peak: 10.77 kA/cm2
Collector: doping 2e+16 cm-3, width 0.7 um, velocity 1e+07 cm/s, permittivity 12.9
Base push-out current density: 55.4 kA/cm2
```
